# Damped Wolf forces in silica: cutoff error against Ewald: verification in Python

```python
# Result under test: the damped charge-neutralised Wolf force
#   F_i = K q_i sum_{r<R} q_j [f(r) - f(R)] rhat,
#   f(r) = erfc(a r)/r^2 + 2a/sqrt(pi) exp(-a^2 r^2)/r,
# differs from the periodic (Ewald, conducting boundary) force by the damped
# tail beyond R, the shift sum inside R and the reciprocal force at damping a.
# Symbols: a damping (1/nm), R cutoff (nm), q charges (e), K = e^2/(4 pi eps0)
# in eV nm, L cubic cell edge (nm), G wavevector (1/nm). Forces are in eV/nm.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.special import erfc

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9
DENSITY = 2.20                      # g/cm^3, rough value for fused silica
N_UNITS = 64
MASS_SI, MASS_O = 28.085, 15.999    # atomic mass units
mass_g = N_UNITS * (MASS_SI + 2 * MASS_O) * const.atomic_mass * 1e3
VOL = mass_g / DENSITY * 1e21       # nm^3
L = VOL ** (1 / 3)
Q = np.array([2.4] * N_UNITS + [-1.2] * (2 * N_UNITS))
R_LIST = 1.40
SHIFTS = np.array(list(itertools.product((-1, 0, 1), repeat=3))) * L
assert R_LIST < L and abs(Q.sum()) < 1e-10


def nearest(d):
    return d - L * np.round(d / L)


def rms(vectors):
    return np.sqrt(np.mean(np.sum(vectors ** 2, axis=1)))


def build_network(seed):
    """Cristobalite topology, random start, relaxed with geometric springs."""
    a = L / 2
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    cells = np.array(list(itertools.product((0, 1), repeat=3)))
    site_a = a * (cells[:, None] + fcc[None]).reshape(-1, 3)
    legs = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    oxygen = (site_a[:, None] + legs[None] / 2).reshape(-1, 3)
    ideal = np.vstack([site_a, site_a + legs[0], oxygen])
    dist = np.linalg.norm(nearest(ideal[:N_UNITS, None] - ideal[None, N_UNITS:]),
                          axis=2)
    bonded = dist < 1.1 * a * np.sqrt(3) / 8
    assert np.all(bonded.sum(1) == 4) and np.all(bonded.sum(0) == 2)
    springs = []
    for s in range(N_UNITS):
        ox = np.nonzero(bonded[s])[0] + N_UNITS
        springs += [(s, o, 0.161, 1.0) for o in ox]
        springs += [(o, p, 0.161 * np.sqrt(8 / 3), 0.5)
                    for o, p in itertools.combinations(ox, 2)]
    bridges = np.array([np.nonzero(bonded[:, o])[0] for o in range(2 * N_UNITS)])
    springs += [(s, t, a * np.sqrt(3) / 4, 0.2) for s, t in bridges]
    table = np.array(springs)
    i, j = table[:, 0].astype(int), table[:, 1].astype(int)
    target, weight = table[:, 2], table[:, 3] * 1e6

    def cost(flat):
        x = flat.reshape(-1, 3)
        d = nearest(x[i] - x[j])
        r = np.linalg.norm(d, axis=1)
        pull = (2 * weight * (r - target) / r)[:, None] * d
        grad = np.zeros_like(x)
        np.add.at(grad, i, pull)
        np.add.at(grad, j, -pull)
        return np.sum(weight * (r - target) ** 2), grad.ravel()

    rng = np.random.default_rng(seed)
    start = ideal + rng.normal(0, 0.02, ideal.shape)
    x = minimize(cost, start.ravel(), jac=True, method="L-BFGS-B",
                 options={"maxiter": 1000}).x.reshape(-1, 3)
    sio = np.linalg.norm(nearest(x[:N_UNITS, None] - x[None, N_UNITS:]), axis=2)
    assert np.all((sio < 0.2).sum(1) == 4), "network lost its coordination"
    o = x[N_UNITS:]
    u = nearest(x[bridges[:, 0]] - o)
    w = nearest(x[bridges[:, 1]] - o)
    cosine = np.sum(u * w, 1) / np.linalg.norm(u, axis=1) / np.linalg.norm(w, axis=1)
    return x, sio[bonded], np.degrees(np.arccos(np.clip(cosine, -1, 1)))


def neighbour_pairs(x):
    d = nearest(x[:, None] - x[None])[:, :, None] + SHIFTS[None, None]
    r = np.sqrt(np.sum(d ** 2, axis=3))
    keep = (r > 1e-9) & (r < R_LIST)
    i, j, _ = np.nonzero(keep)
    return i, j, d[keep], r[keep]


def damped_force(r, a):
    return erfc(a * r) / r ** 2 + 2 * a / np.sqrt(np.pi) * np.exp(-(a * r) ** 2) / r


def pair_force(pairs, a, cut, shifted=True, inner=0.0):
    i, j, d, r = pairs
    m = (r < cut) & (r >= inner)
    i, j, d, r = i[m], j[m], d[m], r[m]
    size = damped_force(r, a) - (damped_force(cut, a) if shifted else 0.0)
    size = K * Q[i] * Q[j] * size / r
    return np.stack([np.bincount(i, size * d[:, c], minlength=len(Q))
                     for c in range(3)], axis=1)


def shifted_energy(pairs, a, cut):
    i, j, _, r = pairs
    m = r < cut
    phi = (erfc(a * r[m]) / r[m] - erfc(a * cut) / cut
           + damped_force(cut, a) * (r[m] - cut))
    return 0.5 * K * np.sum(Q[i[m]] * Q[j[m]] * phi)


def reciprocal(x, a):
    nmax = int(np.ceil(2 * a * 5.2 * L / (2 * np.pi)))
    axis = np.arange(-nmax, nmax + 1)
    n = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    n2 = np.sum(n ** 2, axis=1)
    g = 2 * np.pi / L * n[(n2 > 0) & (n2 <= nmax ** 2)]
    g2 = np.sum(g ** 2, axis=1)
    coef = 4 * np.pi * K / VOL * np.exp(-g2 / (4 * a * a)) / g2
    phase = np.exp(1j * (x @ g.T))
    s = Q @ phase
    force = Q[:, None] * ((np.imag(np.conj(s) * phase) * coef) @ g)
    return 0.5 * np.sum(coef * np.abs(s) ** 2), force


def ewald(x, pairs, a=3.6):
    i, j, _, r = pairs
    e_rec, f_rec = reciprocal(x, a)
    e_real = 0.5 * K * np.sum(Q[i] * Q[j] * erfc(a * r) / r)
    energy = e_real + e_rec - K * a / np.sqrt(np.pi) * np.sum(Q ** 2)
    return energy, pair_force(pairs, a, R_LIST, shifted=False) + f_rec


def direct_cell_force(x, ion):
    """Bare Coulomb sum over whole cells, smooth spherical order."""
    axis = np.arange(-11, 12)
    n = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    size = np.linalg.norm(n, axis=1)
    n, size = n[size <= 11], size[size <= 11]
    weight = np.exp(-(size / 7.0) ** 8)
    d = (x[ion] - x)[None] - L * n[:, None]
    r = np.linalg.norm(d, axis=2)
    r[r < 1e-9] = np.inf
    bare = K * Q[ion] * np.einsum("n,nj,njc->c", weight, Q[None] / r ** 3, d)
    return bare + 4 * np.pi * K * Q[ion] * (Q @ x) / (3 * VOL)


def transmitted(g, a, cut):
    """Fraction of the macroscopic longitudinal field kept by the pair sum."""
    v_cut, f_cut = erfc(a * cut) / cut, damped_force(cut, a)
    return g * quad(lambda r: (erfc(a * r) + r * (f_cut * (r - cut) - v_cut))
                    * np.sin(g * r), 0, cut, limit=200)[0]


# Networks and periodic reference
x, bonds, angles = build_network(1)
pairs = neighbour_pairs(x)
energy_ref, force_ref = ewald(x, pairs)
energy_alt, force_alt = ewald(x, pairs, 4.5)
split_diff = np.max(np.abs(force_ref - force_alt))
assert split_diff < 1e-4 and abs(energy_ref - energy_alt) < 1e-4
direct_diff = max(np.max(np.abs(direct_cell_force(x, k) - force_ref[k]))
                  for k in (0, 50, 150))
assert direct_diff < 0.02, direct_diff
force_scale = rms(force_ref)

# Exact error identity, on a case with a sizeable cutoff error
a_id, cut_id = 3.0, 0.8
tail = pair_force(pairs, a_id, R_LIST, shifted=False, inner=cut_id)
shift_sum = (pair_force(pairs, a_id, cut_id, shifted=False)
             - pair_force(pairs, a_id, cut_id))
bias = reciprocal(x, a_id)[1]
actual_error = pair_force(pairs, a_id, cut_id) - force_ref
identity_diff = np.max(np.abs(actual_error + tail + shift_sum + bias))
assert identity_diff < 1e-3, identity_diff
limit_error = pair_force(pairs, a_id, R_LIST) - force_ref
assert np.max(np.abs(limit_error + bias)) < 1e-3 and rms(bias) > 1e-2

# The shifted force is the gradient of its pair energy
h, ion = 1e-4, 70
moved = []
for sign in (1, -1):
    y = x.copy()
    y[ion, 0] += sign * h
    moved.append(shifted_energy(neighbour_pairs(y), 2.0, 1.2))
gradient_diff = abs(-(moved[0] - moved[1]) / (2 * h)
                    - pair_force(pairs, 2.0, 1.2)[ion, 0])
assert gradient_diff < 0.02, gradient_diff

# Scan of damping for each cutoff
alphas = np.arange(0, 41) * 0.1
cuts = (0.8, 1.0, 1.2, 1.4)
best = {}
for cut in cuts:
    errors = np.array([rms(pair_force(pairs, a, cut) - force_ref) for a in alphas])
    k = int(np.argmin(errors))
    best[cut] = (alphas[k], errors[k])
assert best[1.4][1] < best[0.8][1]
R_WORK = 1.2
a_work, err_work = best[R_WORK]
work_error = pair_force(pairs, a_work, R_WORK) - force_ref
max_error = np.max(np.linalg.norm(work_error, axis=1))
plain_work = rms(pair_force(pairs, a_work, R_WORK, False) - force_ref)
plain_zero = rms(pair_force(pairs, 0.0, R_WORK, False) - force_ref)
shift_zero = rms(pair_force(pairs, 0.0, R_WORK) - force_ref)
assert shift_zero < plain_zero

# Separate cutoff and reciprocal parts
parts = []
for a in (0.5, 1.0, 1.5, 2.0, 2.5, 3.0):
    rec = reciprocal(x, a)[1]
    wolf = pair_force(pairs, a, R_WORK)
    parts.append((a, rms(wolf - (force_ref - rec)), rms(rec), rms(wolf - force_ref)))
assert parts[0][1] > parts[-1][1] and parts[0][2] < parts[-1][2]

# Transfer of the chosen damping to a second network
x2 = build_network(2)[0]
pairs2 = neighbour_pairs(x2)
ref2 = ewald(x2, pairs2)[1]
errors2 = np.array([rms(pair_force(pairs2, a, R_WORK) - ref2) for a in alphas])
transfer = rms(pair_force(pairs2, a_work, R_WORK) - ref2)
assert transfer < 1.5 * errors2.min()


# Energy with and without neutralisation, over many cutoffs
def energy_errors(a):
    i, j, _, r = pairs
    qq, out = Q[i] * Q[j], []
    for cut in np.linspace(0.8, 1.4, 25):
        m = r < cut
        raw = K * (0.5 * np.sum(qq[m] * erfc(a * r[m]) / r[m])
                   - a / np.sqrt(np.pi) * np.sum(Q ** 2))
        net = np.sum(qq[m]) + np.sum(Q ** 2)
        neutral = raw - 0.5 * K * erfc(a * cut) / cut * net
        out.append((raw - energy_ref, neutral - energy_ref))
    return np.sqrt(np.mean(np.array(out) ** 2, axis=0)) / N_UNITS


raw_zero, neutral_zero = energy_errors(0.0)
raw_work, neutral_work = energy_errors(a_work)
assert neutral_zero < raw_zero

# Long-wave response: opposed Si and O displacements along one wave
g_box = 2 * np.pi / L
z = g_box * R_WORK
assert abs(transmitted(g_box, 0.0, R_WORK) - 1 + 2 * (1 - np.cos(z)) / z ** 2) < 1e-8
assert abs(transmitted(g_box, 2.0, 5.0) - 1 + np.exp(-g_box ** 2 / 16)) < 1e-6
A_WAVE = 2.0
stiff = {}
for name, axis in (("long", 0), ("trans", 1)):
    wave = np.zeros_like(x)
    wave[:, axis] = np.sign(Q) * np.cos(g_box * x[:, 0])
    totals = np.zeros(2)
    for sign in (1, -1):
        y = x + sign * h * wave
        py = neighbour_pairs(y)
        for k, f in enumerate((ewald(y, py)[1], pair_force(py, A_WAVE, R_WORK))):
            totals[k] -= sign * np.sum(wave * f) / (2 * h)
    stiff[name] = totals
loss_long = stiff["long"][1] - stiff["long"][0]
loss_trans = stiff["trans"][1] - stiff["trans"][0]
w_wave = transmitted(g_box, A_WAVE, R_WORK)
loss_pred = 2 * np.pi * K * (w_wave - 1) * np.sum(np.abs(Q)) ** 2 / VOL
# The prediction keeps one wavevector; disorder couples others weakly.
assert abs(loss_long / loss_pred - 1) < 0.15, (loss_long, loss_pred)
assert abs(loss_trans) < 0.1 * abs(loss_long)

# Size of neglected effects for this network
charge_effect = (1.05 ** 2 - 1) * force_scale
POLARISABILITY = 0.0015             # nm^3, rough oxygen value
field_o = rms(force_ref[N_UNITS:]) / (K * 1.2)
dipole = POLARISABILITY * field_o
pol_force = 2 * K * 2.4 * dipole / bonds.mean() ** 3
TEMP, FREQ = 300.0, 15e12           # K and Hz, rough silica vibration
omega = 2 * np.pi * FREQ
thermal_force = (np.sqrt(MASS_O * const.atomic_mass * omega ** 2 * const.k * TEMP)
                 / const.e * 1e-9)
u = const.h * FREQ / (const.k * TEMP)
heat_ratio = u ** 2 * np.exp(u) / (np.exp(u) - 1) ** 2

print(f"K = {K:.6f} eV nm; density = {DENSITY:.2f} g/cm3; ions = {len(Q)}")
print(f"cell edge = {L:.4f} nm; volume = {VOL:.4f} nm3")
print(f"Si-O length mean, sd = {bonds.mean():.4f}, {bonds.std():.4f} nm")
print(f"Si-O-Si angle mean, sd = {angles.mean():.1f}, {angles.std():.1f} deg")
print(f"Ewald energy = {energy_ref / N_UNITS:.5f} eV per SiO2")
print(f"Ewald rms force = {force_scale:.3f} eV/nm")
print(f"max change with Ewald splitting = {split_diff:.1e} eV/nm")
print(f"max difference from direct cell sum = {direct_diff:.1e} eV/nm")
print(f"error identity residual (a=3/nm, R=0.8 nm) = {identity_diff:.1e} eV/nm")
print(f"bias left at a=3/nm for large R, rms = {rms(bias):.4f} eV/nm")
print(f"gradient check difference = {gradient_diff:.1e} eV/nm")
print("best damping: R (nm), a (1/nm), rms error (eV/nm), relative (%)")
for cut in cuts:
    print(f"  {cut:.1f}  {best[cut][0]:.1f}  {best[cut][1]:.4f}  "
          f"{100 * best[cut][1] / force_scale:.4f}")
print("R=1.2 nm: a (1/nm), rms cutoff part, reciprocal part, total (eV/nm)")
for row in parts:
    print(f"  {row[0]:.1f}  {row[1]:.4f}  {row[2]:.4f}  {row[3]:.4f}")
print(f"working choice: R = {R_WORK:.1f} nm, a = {a_work:.1f} 1/nm")
print(f"  mean neighbours in R = {np.sum(pairs[3] < R_WORK) / len(Q):.1f}")
print(f"  rms error = {err_work:.4f} eV/nm = {err_work / 10:.5f} eV/angstrom")
print(f"  largest ion error = {max_error:.4f} eV/nm")
print(f"  rms error without force shift = {plain_work:.4f} eV/nm")
print(f"undamped rms error: plain {plain_zero:.3f}, shifted {shift_zero:.3f} eV/nm")
print(f"second network: error {transfer:.4f}, own best {errors2.min():.4f} eV/nm")
print("rms energy error over R = 0.8-1.4 nm, eV per SiO2 (raw, neutralised):")
print(f"  undamped: {raw_zero:.4f}, {neutral_zero:.4f}")
print(f"  working damping: {raw_work:.5f}, {neutral_work:.5f}")
print(f"wave test at a = {A_WAVE:.1f} 1/nm, R = 1.2 nm, wavelength = {L:.3f} nm")
print(f"  longitudinal stiffness Ewald, Wolf = {stiff['long'][0]:.0f}, "
      f"{stiff['long'][1]:.0f} eV/nm2")
print(f"  transverse stiffness Ewald, Wolf = {stiff['trans'][0]:.0f}, "
      f"{stiff['trans'][1]:.0f} eV/nm2")
print(f"  longitudinal change measured, predicted = {loss_long:.0f}, "
      f"{loss_pred:.0f} eV/nm2")
print(f"  transmitted field fraction = {w_wave:.4f}")
print("working choice: wavelength (nm), transmitted field fraction")
for wavelength in (L, 5.0, 20.0):
    fraction = transmitted(2 * np.pi / wavelength, a_work, R_WORK)
    print(f"  {wavelength:.3f}  {fraction:.5f}")
print(f"5% charge change: rms force change = {charge_effect:.2f} eV/nm")
print(f"O polarisability = {POLARISABILITY:.4f} nm3; dipole = {dipole:.4f} e nm")
print(f"undamped dipole force on Si = {pol_force:.1f} eV/nm")
print(f"thermal force at {TEMP:.0f} K, {FREQ / 1e12:.0f} THz = "
      f"{thermal_force:.2f} eV/nm")
print(f"quantum/classical heat capacity of that mode = {heat_ratio:.3f}")
print("success")
```

It prints:

```
K = 1.439965 eV nm; density = 2.20 g/cm3; ions = 192
cell edge = 1.4264 nm; volume = 2.9024 nm3
Si-O length mean, sd = 0.1609, 0.0006 nm
Si-O-Si angle mean, sd = 150.2, 6.1 deg
Ewald energy = -57.13010 eV per SiO2
Ewald rms force = 43.592 eV/nm
max change with Ewald splitting = 1.0e-09 eV/nm
max difference from direct cell sum = 1.2e-04 eV/nm
error identity residual (a=3/nm, R=0.8 nm) = 2.0e-06 eV/nm
bias left at a=3/nm for large R, rms = 0.2155 eV/nm
gradient check difference = 9.4e-06 eV/nm
best damping: R (nm), a (1/nm), rms error (eV/nm), relative (%)
  0.8  2.8  0.1834  0.4207
  1.0  2.3  0.1093  0.2508
  1.2  2.0  0.0707  0.1622
  1.4  1.8  0.0492  0.1129
R=1.2 nm: a (1/nm), rms cutoff part, reciprocal part, total (eV/nm)
  0.5  0.6362  0.0000  0.6362
  1.0  0.5587  0.0013  0.5586
  1.5  0.2393  0.0198  0.2397
  2.0  0.0425  0.0577  0.0707
  2.5  0.0031  0.1155  0.1155
  3.0  0.0001  0.2155  0.2155
working choice: R = 1.2 nm, a = 2.0 1/nm
  mean neighbours in R = 469.6
  rms error = 0.0707 eV/nm = 0.00707 eV/angstrom
  largest ion error = 0.1851 eV/nm
  rms error without force shift = 0.1336 eV/nm
undamped rms error: plain 15.266, shifted 0.613 eV/nm
second network: error 0.0612, own best 0.0610 eV/nm
rms energy error over R = 0.8-1.4 nm, eV per SiO2 (raw, neutralised):
  undamped: 30.3062, 0.8582
  working damping: 0.12295, 0.03184
wave test at a = 2.0 1/nm, R = 1.2 nm, wavelength = 1.426 nm
  longitudinal stiffness Ewald, Wolf = 163353, 75589 eV/nm2
  transverse stiffness Ewald, Wolf = -80441, -80470 eV/nm2
  longitudinal change measured, predicted = -87764, -87825 eV/nm2
  transmitted field fraction = 0.7015
working choice: wavelength (nm), transmitted field fraction
  1.426  0.70146
  5.000  0.09199
  20.000  0.00600
5% charge change: rms force change = 4.47 eV/nm
O polarisability = 0.0015 nm3; dipole = 0.0462 e nm
undamped dipole force on Si = 76.7 eV/nm
thermal force at 300 K, 15 THz = 6.17 eV/nm
quantum/classical heat capacity of that mode = 0.632
success
```
